# Skin-effect step response of a long line: limits and scaling

## Model and dimensionless groups

A line of length $\ell$ consists of two non-magnetic plates of width $w$, thickness $h$ and constant resistivity $\rho$. A lossless dielectric of thickness $d$ and constant permittivity $\varepsilon$ separates them. We take quasi-TEM propagation without fringing, so per unit length $L=\mu_0d/w$ and $C=\varepsilon w/d$, and we define $Z_0=\sqrt{L/C}$.

With Laplace variable $s$, the magnetic field in each plate obeys $H''=s\mu_0H/\rho$ and vanishes on the outer face. Adding both surface impedances to $sL$ gives

$$Z=sL+K\sqrt{s}\,\coth\sqrt{st_d},\qquad K=\frac{2\sqrt{\mu_0\rho}}{w},\qquad t_d=\frac{\mu_0h^2}{\rho},$$

with dc resistance $R=K/\sqrt{t_d}$ per unit length.

A unit voltage step is imposed on the input at $t=0$. The far end is matched, meaning terminated in $\sqrt{Z/(sC)}$ at every $s$. The output $v(t)$ then has the transform $e^{-\gamma\ell}/s$, where $\gamma=\sqrt{sCZ}$. It contains three times: $t_d$,

$$T=\ell\sqrt{LC},\qquad a^2=\left(\frac{K\ell}{2Z_0}\right)^2=\frac{\varepsilon\rho\,\ell^2}{d^2}.$$

The width cancels from all three. By dimensional analysis, $v$ depends on $\theta=(t-T)/a^2$ and two groups, both proportional to length:

$$\eta=\frac{a^2}{T},\qquad \beta=\frac{a}{\sqrt{t_d}}=\frac{R\ell}{2Z_0},\qquad \frac{\eta}{\beta}=\frac hd.$$

With $p=sa^2$, the exponent left after removing the delay $T$ is

$$\Gamma(p)=\gamma\ell-sT=\frac p\eta\left[\sqrt{1+\frac{2\eta}{\sqrt p}\coth\frac{\sqrt p}{\beta}}-1\right].$$

Its singularities lie on the non-positive real axis, so for $\theta>0$ the Bromwich contour can be bent into the parabola $p=u^2/\theta$, $u=1+iy$:

$$v=\frac2\pi\int_0^\infty \mathrm{Re}\,\frac{e^{u^2-\Gamma(u^2/\theta)}}{u}\,dy.\tag{1}$$

The half-height time $t_{50}$, or $\theta_{50}$ in scaled form, is defined by $v=1/2$.

## The skin-effect limit

For $\eta,\beta\to0$ we have $\Gamma=\sqrt p$, whose step response is

$$v=\operatorname{erfc}\frac{a}{2\sqrt{t-T}},\qquad t>T.$$

The root of $\operatorname{erfc}x_0=1/2$ is $x_0$ = 0.4769. Hence

$$t_{50}-T=\theta_0a^2\propto\ell^2,$$

with $\theta_0=1/(4x_0^2)$ = 1.10. The expansions of erfc give the foot and the tail of this curve:

$$v\simeq2\sqrt{\theta/\pi}\;e^{-1/(4\theta)}(1-2\theta)\quad(\theta\ll1),$$

$$1-v\simeq\frac{1}{\sqrt{\pi\theta}}\left(1-\frac1{12\theta}\right)\quad(\theta\gg1).$$

## Varying η in thick plates

Here we set the coth to 1.

**Small $\eta$.** Expanding the square root gives

$$\Gamma=\sqrt p-\frac\eta2+\frac{\eta^2}{2\sqrt p}-\dots$$

To first order the response is multiplied by $1+\eta/2$. Linearising erfc about $x_0$ yields

$$\theta_{50}\simeq\theta_0(1-c_1\eta),\qquad c_1=\frac{\sqrt\pi\,e^{x_0^2}}{4x_0},\tag{2}$$

with $c_1$ = 1.17. The local exponent of lag against length is therefore $2-c_1\eta$ to this order.

**Large $\eta$.** The skin term dominates $Z$. With $t_*=(4\eta)^{1/3}T$ and $q=st_*$,

$$\gamma\ell=q^{3/4}\left[1+\tfrac12(4\eta)^{-2/3}q^{1/2}+\dots\right].$$

Inverting $e^{-q^{3/4}}/q$ on the same contour puts the half height at $c_*t_*$, with $c_*$ = 0.892. Thus

$$t_{50}-T=t_*\left[c_*-(4\eta)^{-1/3}+O(\eta^{-2/3})\right].$$

The growth crosses from $\ell^2$ to $\ell^{4/3}$ at $\eta$ of order 1. Dropping the coth requires $t_*\ll t_d$, so this regime occupies $1\ll\eta\ll(h/d)^{3/2}$ and needs $h\gg d$.

## Varying β

**Small $\beta$.** For $\eta\to0$,

$$\Gamma=\sqrt p\,\coth(\sqrt p/\beta)=\sqrt p\left(1+2e^{-2\sqrt p/\beta}+\dots\right).$$

The second term changes the response by

$$\delta v=-\frac{2}{\sqrt{\pi\theta}}\exp\left[-\frac{(1+2/\beta)^2}{4\theta}\right],\tag{3}$$

which is exponentially small for $t-T\ll t_d$.

**Crossover.** Still at $\eta\to0$, we have $\Gamma(0)=\beta$, so the front settles at $e^{-\beta}$. This level falls below half height at $\beta=\ln2$. For any $\eta>0$, however, $\Gamma(0)=0$, and a slower rise carries the output on to 1.

**Large $\beta$.** For $st_d\ll1$, expanding the coth gives $Z\simeq R+s\kappa L$ with $\kappa=1+2h/(3d)$. Define $t_{RC}=RC\ell^2=(2d/h)a^2$ and $r=st_{RC}$. For $\beta^2\gg\kappa$,

$$\gamma\ell\simeq\sqrt r\left(1+\frac{\kappa r}{8\beta^2}\right).$$

The leading term gives $\operatorname{erfc}x$ with $x=\tfrac12\sqrt{t_{RC}/t}$. Multiplying $e^{-b\sqrt r}$ by $r^{3/2}$ equals applying $-\partial_b^3$, so at $b=1$ the correction is $\kappa x^3\operatorname{erfc}'''(x)/(8\beta^2)$. Using $\operatorname{erfc}'''=(4x^2-2)\operatorname{erfc}'$ we obtain

$$t_{50}\simeq\theta_0t_{RC}\left(1-\frac{c_2\kappa}{\beta^2}\right),\qquad c_2=\tfrac12x_0^2(1-2x_0^2),\tag{4}$$

with $c_2$ = 0.0620. The lag again tends to a square law in length, with $2d/h$ times the skin-effect coefficient.

## Numbers for a 20 mm interposer line

We model an aluminium line on glass with assumed parameters: $\rho$ = 3.0 × 10⁻⁸ Ω m, $\varepsilon/\varepsilon_0$ = 5, $w$ = 50 µm, $d$ = 10 µm and $h$ = 3 µm. The following results belong to this model.

The line has $Z_0$ = 33.7 Ω, $T$ = 149 ps, $a^2$ = 5.31 ps and $t_d$ = 377 ps, so $\eta$ = 0.0356 and $\beta$ = 0.119.

The skin-effect limit gives a lag of 5.84 ps. Equation (2) lowers it to 5.60 ps, against 5.61 ps from the full integral (1). The thickness term (3) at $\theta_0$ has magnitude 3.7 × 10⁻³², so $\eta$ sets the leading correction.

On lengthening the line, $\beta=\ln2$ is reached at 117 mm, before $\eta=1$ at 562 mm. Since $h<d$, there is no $\ell^{4/3}$ window, and $\theta_{50}$ tends to $2\theta_0d/h$ = 7.33.

| $\ell$ (mm) | $\eta$ | $\beta$ | $\theta_{50}$ from (1) | Asymptotic $\theta_{50}$ |
|---|---|---|---|---|
| 5 | 0.00890 | 0.0297 | 1.09 | 1.09, from (2) |
| 20 | 0.0356 | 0.119 | 1.06 | 1.05, from (2) |
| 80 | 0.142 | 0.475 | 0.958 | 0.916, from (2) |
| 200 | 0.356 | 1.19 | 3.97 | 4.13, from (4) |
| 1000 | 1.78 | 5.94 | 6.75 | 6.75, from (4) |